# Current spreading beside a stripe contact on a light-emitting diode

Consider a light-emitting diode that emits through its top face and has a metal contact on that same face. The metal blocks much of the light made directly below it. Light escapes more easily if the current has moved sideways, out from under the metal, before crossing the junction. A conducting spreading layer between metal and junction carries this current. The layer has resistance, so its potential falls with distance from the metal, and a small fall in potential greatly reduces the current through a diode. How far from the metal does the junction still carry a useful current?

## The two local laws

Take a long straight stripe of metal covering $x<0$ on a layer of thickness $t$ and resistivity $\rho$. Below the layer lies the junction, and the far side of the junction is an equipotential. Four quantities describe the region $x\ge 0$:

- $V(x)$, the layer potential relative to the far side of the junction;
- $I(x)$, the current flowing in the layer towards larger $x$, per unit length of stripe;
- $J(x)$, the current density going down through the junction;
- $R=\rho/t$, the sheet resistance.

The algebra is in atomic units, where the elementary charge is $e=1$ and $kT$ can stand beside a voltage. The layer is thin enough for $V$ to be uniform across its thickness. Under the metal it is at the contact potential $V_0$, where the junction carries the density $J_0$.

A strip of width $dx$ and unit length has resistance $R\,dx$. Current flowing to the right lowers the potential to the right, so

$$\frac{dV}{dx}=-RI. \tag{1}$$

The same strip loses the current $J\,dx$ to the junction, so

$$\frac{dI}{dx}=-J. \tag{2}$$

The diode has constant ideality factor $n$ and a forward voltage of many $nkT$. The reverse saturation current can then be dropped:

$$J=J_0\exp\!\left(\frac{V-V_0}{nkT}\right). \tag{3}$$

Let the layer extend without limit and have no other outlet, so that $I\to0$ far away. By (2), $I$ falls towards zero from above, hence $I\ge0$. By (1), $V$ then falls with $x$, and so does $J$. The integral of $J$ is the finite current $I(0)$, and a falling positive function with a finite integral tends to zero. Thus $J\to0$ as well.

## First derivation: integrating the equation for the potential

Differentiate (1) and insert (2):

$$\frac{d^2V}{dx^2}=-R\frac{dI}{dx}=RJ. \tag{4}$$

Let $u=(V-V_0)/nkT=\ln(J/J_0)$. Dividing (4) by $nkT$ gives

$$u''=\frac{e^{u}}{L_s^2},\qquad
L_s=\sqrt{\frac{nkT}{RJ_0}}=\sqrt{\frac{nkT\,t}{\rho J_0}},\qquad u(0)=0. \tag{5}$$

In ordinary units the voltage $nkT/e$ replaces $nkT$, and $L_s=\sqrt{nkT\,t/(e\rho J_0)}$.

Multiply (5) by $u'$. The left side becomes the derivative of $u'^2/2$ and the right side that of $e^u/L_s^2$, so

$$\frac{u'^2}{2}=\frac{e^u}{L_s^2}+C. \tag{6}$$

Far away $e^u=J/J_0\to0$. Also $u'=-RI/nkT\to0$. Hence $C=0$. Since $u$ falls with $x$, the negative root applies:

$$u'=-\frac{\sqrt2}{L_s}\,e^{u/2}. \tag{7}$$

To separate the variables, note that

$$\frac{d}{dx}e^{-u/2}=-\frac{u'}{2}e^{-u/2}=\frac{1}{\sqrt2\,L_s}.$$

The right side is constant and $e^{-u/2}=1$ at $x=0$, so $e^{-u/2}=1+x/(\sqrt2L_s)$. Because $J/J_0=e^u$ is the inverse square of this quantity,

$$J(x)=\frac{J_0}{\left(1+x/\sqrt2L_s\right)^2}
=\frac{2J_0}{\left(x/L_s+\sqrt2\right)^2}. \tag{8}$$

The last form follows on multiplying numerator and denominator by 2.

## Second derivation: every remainder is a copy of the whole

Cut the layer at any point beside the stripe. What lies beyond the cut is again an unbounded layer over the same diode, fed at its edge, with a smaller edge density. This likeness fixes the shape of the profile without solving (5).

First remove the parameters. Let $s=x/L$, $f(s)=J/J_0$ and $i(s)=I/(J_0L)$, with the length $L$ still free. Equation (2) becomes $i'=-f$. From (3), $dV/dx=(nkT/L)\,f'/f$, so (1) becomes

$$\frac{f'}{f}=-\frac{RJ_0L^2}{nkT}\,i.$$

The choice $L=\sqrt{nkT/RJ_0}$ makes the coefficient one. This is $L_s$ again, now found as the one length for which

$$f'=-f\,i,\qquad i'=-f,\qquad f(0)=1,\qquad i(\infty)=0 \tag{9}$$

contains no parameter.

The argument needs (9) to have a single solution. Suppose there were two, and let $w=\ln f_1-\ln f_2$. Then $w(0)=0$, $w'=i_2-i_1$ and $w''=f_1-f_2$, which has the sign of $w$. If $w$ is not zero everywhere, there is a point where $w$ and $w'$ have the same sign; name the solutions so that both are positive. Beyond that point $w$ stays positive and $w'$ keeps rising. But $w'$ must tend to zero, because both currents do. The two solutions are therefore the same.

Now cut at $s=a$. The edge density of the remainder is $J_0f(a)$. Its own spreading length is $L_s/\sqrt{f(a)}$, since the length varies as the inverse root of the edge density. A further distance $s$, measured in $L_s$, is thus $s\sqrt{f(a)}$ in the remainder's own unit, and

$$f(a+s)=f(a)\,f\!\left(s\sqrt{f(a)}\right). \tag{10}$$

Differentiate with respect to $s$ and set $s=0$. With $f'(0)=-b$,

$$f'(a)=-b\,f(a)^{3/2},\qquad
\frac{d}{da}f^{-1/2}=-\frac12f^{-3/2}f'=\frac b2,$$

and with $f(0)=1$ this gives $f(a)=(1+ba/2)^{-2}$. The inverse square is now settled, and one number is missing.

It comes from counting the current at the edge in two ways. At $s=0$ the first equation of (9) gives $i(0)=-f'(0)=b$. All this current must pass through the junction further out:

$$i(0)=\int_0^\infty\frac{ds}{(1+bs/2)^2}=\frac2b.$$

Hence $b=2/b$. Since $f$ falls, $b$ is positive and equals $\sqrt2$. Then $f=(1+s/\sqrt2)^{-2}$, which is (8).

## Reading the profile

The length $L_s$ is not an exponential decay length. At $x=L_s$ the density is $2/(1+\sqrt2)^2=0.343$ of $J_0$, and the tail is much longer than an exponential one. The current that enters the junction between the stripe edge and a point $X$ is

$$\int_0^XJ\,dx=J_0L_s\left[\sqrt2-\frac{2}{X/L_s+\sqrt2}\right]. \tag{11}$$

For large $X$ it tends to the whole current on one side of the stripe, $I(0)=\sqrt2\,J_0L_s$. Half of that is reached when the second term in the bracket equals $\sqrt2/2$, which means $X=\sqrt2L_s$.

Since $L_s\propto J_0^{-1/2}$, the side current grows as $\sqrt{J_0}$, while the current under a stripe of fixed width grows as $J_0$. Driving the diode harder therefore puts a smaller share of the current beside the metal. Far out, with $x\gg L_s$,

$$J\to\frac{2J_0L_s^2}{x^2}=\frac{2nkT}{Rx^2}, \tag{12}$$

and $J_0$ has dropped out. Because $\sqrt2$ is added to $x/L_s$ in (8), $J$ lies below this value at any finite drive. For an unbounded layer over a purely exponential diode, (12) is a ceiling that more drive cannot lift. In a layer that ends, or with a resistance in series with the junction, $J$ can rise above it at high drive.

For numbers, take round parameters in the regime of a red AlGaInP diode with a p-type GaP window as spreading layer: $t=10$ µm, hole density $2\times10^{18}$ cm$^{-3}$, hole mobility 60 cm²/Vs, $n=1.5$, $J_0=50$ A/cm² and 300 K. The resistivity is the inverse of charge times density times mobility, 0.0520 Ω cm. The sheet resistance is $0.0520/10^{-3}=52.0$ Ω per square. With $kT=0.02585$ eV, $nkT/e$ is 0.03878 V, and

$$L_s=\sqrt{\frac{0.03878\times10^{-3}}{0.0520\times50}}\ \text{cm}
=3.86\times10^{-3}\ \text{cm}=38.6\ \text{µm},$$

or $3.86\times10^5$ Å. At 100 µm from the metal $x/L_s=2.59$, and $J=100/(2.59+1.41)^2=6.2$ A/cm². The ceiling there is 14.9 A/cm². At 25, 50 and 200 µm the densities are 23.5, 13.6 and 2.3 A/cm². The side current is $\sqrt2\times50\times3.86\times10^{-3}=0.273$ A per cm of stripe, and half of it crosses the junction within 55 µm.

## What each derivation assumes

Both derivations use the local laws (1) and (2), the exponential diode (3) and a layer without end. They lean on them differently. The second needs the last two from its first step: for a general diode law, a change of edge density is not a mere change of scale, and if the layer ends, the remainder is not a copy of the whole. In return it shows where the inverse square comes from. The first derivation uses the diode law only from (5) onwards, and the endless layer only to set $C=0$ in (6), so each can be replaced.

**A layer that ends.** Let the mesa end at $x=W$, where $I=0$, and let $j=J(W)/J_0$. Then $u'=0$ where $e^u=j$, and (6) gives $C=-j/L_s^2$. With $g=e^{-u/2}$,

$$g'=-\frac{u'}{2}g=\frac{g}{\sqrt2L_s}\sqrt{\frac1{g^2}-j}=\frac{\sqrt{1-jg^2}}{\sqrt2L_s}.$$

Integration gives $\arcsin(\sqrt j\,g)=\sqrt{j/2}\,x/L_s+\text{constant}$. At $x=W$ the arcsine is $\pi/2$, so $\sqrt j\,g=\cos[\sqrt{j/2}\,(W-x)/L_s]$ and

$$\frac{J}{J_0}=\frac1{g^2}=\frac{j}{\cos^2\!\left[\sqrt{j/2}\,(W-x)/L_s\right]}. \tag{13}$$

The condition $J(0)=J_0$ reads $\sqrt j=\cos\theta$ with $\theta=\sqrt{j/2}\,W/L_s$. From (6), the side current is $\sqrt2J_0L_s\sqrt{1-j}$.

For $W\ll L_s$, $\theta\approx W/\sqrt2L_s$ is small and $\sqrt{1-j}=\sin\theta\approx\theta$. The side current becomes $J_0W$: the whole mesa is evenly lit. For $W\gg L_s$, $\theta\to\pi/2$ and $j\to\pi^2L_s^2/2W^2$, which is $\pi^2/4\approx2.5$ times the value of (8) at the same place. Since $j$ is then small, the side current $\sqrt2J_0L_s\sqrt{1-j}$ is almost that of the unbounded layer: nearly all the current that would have gone beyond $W$ crosses the junction inside the mesa instead.

With $W=150$ µm in the example, the root of the edge condition gives 8.6 A/cm² at the mesa edge, where (8) gives 3.6. The side current is 9% below its unbounded value at the same $J_0$. Here $W$ is only $3.9L_s$, and about two thirds of the current that would have gone beyond $W$ is recovered inside the mesa; at $W=10L_s$ the share is 85%.

**Another diode law.** Multiply (4) by $V'=-RI$. The left side is the derivative of $R^2I^2/2$ and the right side is $RJ\,V'$. Integrating from the edge outwards, for any law $J(V)$ that vanishes far out,

$$I(0)^2=\frac2R\int J\,dV, \tag{14}$$

taken over all layer potentials up to $V_0$. Two uses follow, both at fixed $J_0$.

Suppose a vertical resistance $r$ (resistance times area) lies between layer and junction, as a cladding layer does. Then $V$ is the junction voltage plus $rJ$, and the integral is $nkTJ_0+rJ_0^2/2$. The side current is multiplied by $\sqrt{1+rJ_0/2nkT}$. For $r=10^{-4}$ Ω cm² the drop $rJ_0$ is 0.005 V, and the factor is 1.03.

Suppose instead that two currents flow in parallel, with idealities 1 and 2 and shares $\alpha$ and $1-\alpha$ of $J_0$. The local ideality at the edge obeys $1/n=\alpha+(1-\alpha)/2$, so $n=1.5$ requires $\alpha=1/3$. The integral is $kTJ_0[\alpha+2(1-\alpha)]=\tfrac53kTJ_0$ in place of $\tfrac32kTJ_0$. The side current rises by the factor $\sqrt{10/9}$, or 5%.

**A layer that is not thin.** Neither derivation survives here unchanged, since both use (1). Near the metal edge the current leaves the contact downwards and turns sideways, over a distance of order $t$. The current crossing the junction within that distance of the edge is a small part of the total if $t\ll L_s$, so to leading order the lower face is insulating there. Put $z=x+iy$ with $0<y<t$, the metal lying on $y=t$, $x<0$, and let $\zeta=\exp(\pi z/t)$. The function

$$\Phi=\mathrm{Re}\,\mathrm{arccosh}(2\zeta+1) \tag{15}$$

solves Laplace's equation. On the metal $-1<\zeta<0$, so $2\zeta+1$ lies between $-1$ and 1, the arccosh is imaginary and $\Phi=0$. On each insulating part of the boundary its imaginary part is constant, which means that no current crosses. Thus $V_0-V$ is proportional to $\Phi$. For $x\gg t$, $\Phi\to\ln(4|\zeta|)=\pi x/t+\ln4$. The straight line reaches zero at $x=-t\ln4/\pi=-0.44\,t$. Seen from outside, the contact ends that far behind its real edge, and $x$ in (8) should be replaced by $x+0.44\,t$.

In the example $t/L_s=0.26$. The shift lowers $J(L_s)$ by the factor $(2.414/2.528)^2$, about 9%. A numerical solution of Laplace's equation in the layer, by finite volumes with the diode on the lower face, gives 10%. It also gives a density deep under the metal 6% below $J_0$, where $J_0$ now means the density at the full contact potential. This is the vertical drop in the layer, which (1) leaves out.

## The model beside a real diode

The parameters are rough typical values for a red AlGaInP diode with a GaP window, and I know of none that is far from practice; real windows differ widely in thickness and doping. Far from the metal, the assumption that matters most is the unbounded layer; for the 150 µm mesa, the neglected thickness of the layer matters more within 25 µm of the metal edge. A small chip ends within a few $L_s$ of its contact, and with the 150 µm mesa this raises the density at the edge 2.4 times. A chip may also have a round pad or a grid of fingers in place of one long stripe, and (8) does not describe a round pad.

The other effects estimated here are small beside that increase at the mesa edge. Carriers diffuse along the active layer before they recombine; with a diffusion length of 2 µm and a linear recombination rate, averaging (8) over the diffusion profile lowers the carrier density at the metal edge by 3% of its value under the metal. If all the electrical power at 1.85 V became heat, a conductivity of 0.5 W/(cm K) would give a lateral temperature difference of order $J_0V_0L_s/\kappa\approx0.7$ K. Through the Boltzmann factor alone, with a fixed gap of 1.95 eV, this changes $J$ by about 0.6%; the growth of the densities of states and the narrowing of the gap with temperature each add an amount of similar size. The estimate applies within about 100 µm of the metal edge. Under a wide contact the chip thickness takes the place of $L_s$: a stripe 1 mm wide on a chip 250 µm thick, cooled from below, is about 3.7 K hotter at its middle than 200 µm outside it. At 360 K, with $J_0$, $n$ and hole density held fixed and a mobility falling as $T^{-2}$, $L_s$ is 35 µm. In the thin-layer model the largest lateral field, $RI(0)$, is $1.4\times10^{-5}$ MV/cm, so breakdown in the layer is no concern. The reverse saturation current is some $10^{-20}$ of $J$ at 100 µm, and dropping it costs nothing. Reabsorption of emitted light, which can also carry excitation sideways, is not included. Neither is the resistance of the metal contact, although all the side current must enter through the contact near its edge. With the density deep under the metal held at $J_0$, a two-dimensional solution puts $J(L_s)$ 7% below (8) for an ideal contact, about 10% below for a specific contact resistance of $10^{-5}$ Ω cm², and 21% below for $10^{-4}$ Ω cm². A poor contact therefore matters more near the metal than the thickness of the layer.

Numbers in the example were calculated in double precision.
